Spin scaling of exchange and the Bloch crossing

Starting from equal spin populations in a uniform electron gas, moving electrons from one spin direction to the other raises the kinetic energy and lowers the exchange energy. The two changes scale with different powers of the density. At one density they balance, and the fully polarised gas has the same Hartree–Fock energy as the unpolarised gas. This point is the Bloch crossing. We derive it for a bulk gas and for a two-dimensional channel, keeping the band mass, the permittivity and the number of valleys as parameters.

1. Premises and units

The results hold under five premises.

P1. N electrons occupy a periodic box of dimension D = 3 or D = 2. The symbol V denotes its volume or its area. We take N and V to infinity at fixed density n = N/V. The temperature is zero, and there is no magnetic field and no spin–orbit coupling.

P2. Each electron belongs to one of g components, labelled σ. Spin alone gives g = 2, and a band with g_v equivalent valleys gives g = 2g_v. All components have the same isotropic kinetic energy ½ħ²k²/m, where m is the band mass and the wave vector k is measured from the band minimum.

P3. Two electrons a distance r apart have the potential energy v(r) = C/r, with C = e²/(4πε₀ε_r). Here e is the elementary charge, ε₀ the vacuum permittivity and ε_r the relative permittivity of the host. The interaction neither depends on the component of an electron nor changes it. For D = 2 the electrons form a sheet of zero thickness inside a uniform dielectric.

P4. A rigid, uniform positive background in the same volume or plane makes the system neutral.

P5. The trial state is a single Slater determinant of plane waves. Component σ fills all states with |k| < k_σ, a Fermi sphere for D = 3 and a Fermi disc for D = 2. "Lowest state" means lowest among these trial states.

Apart from ε₀ and ε_r, every ε below is an energy per electron. The units of length and energy are the effective Bohr radius and the effective Hartree energy:

a = ħ²/(mC),  E_H = C/a = ħ²/(ma²).  (1)

The density parameter r_s is the radius, in units of a, of the sphere or disc that holds one electron on average:

1/n = (4π/3)(r_s a)³ for D = 3,  1/n = π(r_s a)² for D = 2.  (2)

A large r_s therefore means a low density.

2. The energy of the determinant

The occupied orbitals are φ_i(r) = V^(−1/2) exp(ik_i·r) χ_σ, where the χ_σ are orthonormal vectors that identify the component. The Slater–Condon rule for a determinant of orthonormal orbitals gives

E = ½ Σ_i ħ²k_i²/m + ½ Σ_ij (J_ij − K_ij) + E_b.  (3)

The term E_b collects the energies that involve the background. The direct and exchange integrals are

J_ij = ∫∫ |φ_i(r)|² v(r − r′) |φ_j(r′)|² dr dr′,

K_ij = ∫∫ [φ_i†(r)φ_j(r)] v(r − r′) [φ_j†(r′)φ_i(r′)] dr dr′.

The terms with i = j may stay in the sum because J_ii = K_ii. To keep each term finite, multiply v(r) by exp(−μr), take the large-box limit first, and then let μ go to zero.

Plane waves have uniform density, so ½ Σ J_ij is the electrostatic energy U of a uniform charge. The background has the same self-energy U, and its attraction to the electrons contributes −2U. These three terms add to zero, leaving the kinetic energy and the exchange energy E_x = −½ Σ K_ij.

The exchange integral contains the Fourier transform ṽ(q) of the interaction. Integrating over angles gives, for D = 3 and D = 2 respectively,

(4πC/q) ∫₀^∞ sin(qr) exp(−μr) dr = 4πC/(q² + μ²),

2πC ∫₀^∞ J₀(qr) exp(−μr) dr = 2πC/√(q² + μ²),

where J₀ is the Bessel function of order zero. As μ goes to zero,

ṽ(q) = 4πC/q² for D = 3,  ṽ(q) = 2πC/q for D = 2.  (4)

For orbitals in different components, φ_i†φ_j vanishes because their χ vectors are orthogonal, so K_ij = 0. For orbitals in the same component, the integrand depends on r − r′ alone. One integration then gives a factor V and the other gives the Fourier transform, so K_ij = ṽ(k_i − k_j)/V. Hence

E_x = −½ Σ_σ Σ_kk′ ṽ(k − k′)/V,  (5)

with both k and k′ inside the Fermi sphere or disc of component σ.

3. The spin-scaling relation

Equation (5) has no term that couples two components. By P2 and P3, each component contributes the same function X of its own density n_σ:

E_x = Σ_σ X(n_σ).  (6)

Take g = 2, and let E_x⁰[n] be the exchange energy of an unpolarised gas of total density n in the same box. Each spin then has density n/2, so E_x⁰[n] = 2X(n/2). Putting n = 2n_σ gives X(n_σ) = ½E_x⁰[2n_σ]. Substitution in (6) yields the spin-scaling relation

E_x[n↑, n↓] = ½ (E_x⁰[2n↑] + E_x⁰[2n↓]).  (7)

The exchange energy at any polarisation thus follows from that of the unpolarised gas.

4. The energy of one component

A periodic box has one state per component in each k-space cell of size (2π)^D/V. Counting the states inside the Fermi sphere or disc gives

n_σ = k_σ³/(6π²) for D = 3,  n_σ = k_σ²/(4π) for D = 2.  (8)

The same counting turns the two sums in (5) into integrals. Change variables from k′ to q = k − k′. At fixed q, the allowed values of k fill the overlap of two spheres or discs of radius k_σ whose centres are a distance q apart. Calling the size of this overlap Ω(q), we have

X/V = −[1/(2(2π)^(2D))] ∫ ṽ(q) Ω(q) d^Dq.  (9)

The overlap vanishes for q > 2k_σ, so we use x = q/(2k_σ), which runs from 0 to 1. The overlap consists of two equal caps. Each extends from z = q/2 to z = k_σ, where z is measured from the centre of its own sphere or disc along the line joining the centres.

For D = 3, slicing the caps into circles gives

Ω = 2 ∫ π(k_σ² − z²) dz = (4π/3) k_σ³ (1 − 3x/2 + x³/2).

The volume element 4πq² dq cancels the 1/q² in (4), so ṽ d³q = 16π²C dq = 32π²Ck_σ dx. The bracket in Ω integrates to 1 − 3/4 + 1/8 = 3/8. The integral in (9) is therefore 16π³Ck_σ⁴, and

X/V = −Ck_σ⁴/(8π³).

For D = 2, slicing the caps into chords gives

Ω = 4 ∫ √(k_σ² − z²) dz = 2k_σ² [arccos x − x√(1 − x²)].

The area element 2πq dq cancels the 1/q in (4), so ṽ d²q = 4π²C dq = 8π²Ck_σ dx. The bracket integrates to 1 − 1/3 = 2/3. The integral in (9) is 32π²Ck_σ³/3, and

X/V = −Ck_σ³/(3π²).

Dividing by (8) gives the exchange energy per electron of the component:

X/(n_σV) = −γCk_σ,  (10)

with γ = 3/(4π) for D = 3 and γ = 4/(3π) for D = 2.

For the kinetic energy, average k² from 0 to k_σ with the weight k^(D−1). The average is Dk_σ²/(D + 2), so the kinetic energy per electron of the component is ½ [D/(D + 2)] ħ²k_σ²/m.

5. Dependence on the populations

Let f_σ = n_σ/n be the fraction of the electrons in component σ. Combining (2) and (8) gives

k_σ = b f_σ^(1/D)/(r_s a),  (11)

with b = (9π/2)^(1/3) for D = 3 and b = 2 for D = 2. Weight the kinetic and exchange energies of each component by f_σ, add them, and use the units (1). The total energy per electron is

ε/E_H = (A/r_s²) Σ_σ f_σ^(1+2/D) − (B/r_s) Σ_σ f_σ^(1+1/D),  (12)

where A = Db²/[2(D + 2)] and B = γb. For D = 3, A = 1.754 and B = 0.5773. For D = 2, A = 1 and B = 8/(3π) = 0.8488. We call the kinetic part of this energy t and the exchange part ε_x.

For two spin components, define the polarisation ζ = (n↑ − n↓)/n, so that the fractions are (1 ± ζ)/2. Dividing each part of (12) by its value at ζ = 0 gives

ε_x(ζ) = ε_x(0) [(1 + ζ)^((D+1)/D) + (1 − ζ)^((D+1)/D)]/2,  (13)

t(ζ) = t(0) [(1 + ζ)^((D+2)/D) + (1 − ζ)^((D+2)/D)]/2,  (14)

where ε_x(0) = −2^(−1/D) B E_H/r_s and t(0) = 2^(−2/D) A E_H/r_s². Equation (13) is the relation (7) written per electron, since E_x⁰[n] is proportional to n^((D+1)/D) and the doubled spin densities are n(1 ± ζ).

Full polarisation multiplies the exchange energy by 2^(1/D) and the kinetic energy by 2^(2/D). Both factors come from the Fermi wave number, which grows by 2^(1/D) when one component takes all the electrons.

Now let p components share the electrons equally, with any others empty. Each sum in (12) then has p equal terms with f_σ = 1/p, and the energy is

ε_p/E_H = A p^(−2/D)/r_s² − B p^(−1/D)/r_s.  (15)

Setting p = g shows that, at fixed total density, the exchange energy of g equal components scales as g^(−1/D) and their kinetic energy as g^(−2/D).

6. The Bloch crossing

Compare p occupied components with a larger number p′. Write y = p^(−1/D) and y′ = p′^(−1/D), so that y > y′. Factoring the difference of squares in (15) gives

(ε_p − ε_p′)/E_H = [(y − y′)/r_s²] [A(y + y′) − B r_s].

The first bracket is positive. The second falls linearly with r_s and passes through zero at

r(p, p′) = (A/B) [p^(−1/D) + p′^(−1/D)].  (16)

Beyond this value, the state with fewer occupied components has the lower energy.

For g = 2, the fully polarised spin state has p = 1 and the unpolarised state has p′ = 2. The ratio A/B equals (2π/5)(9π/2)^(1/3) for D = 3 and 3π/8 for D = 2. The Bloch crossing r_B = r(1, 2) therefore lies at

r_B = (2π/5)(9π/2)^(1/3) [1 + 2^(−1/3)] = 5.45 for D = 3,  (17)

r_B = (3π/8) [1 + 2^(−1/2)] = 2.01 for D = 2.  (18)

For r_s > r_B the fully polarised state lies below the unpolarised one. Neither m nor ε_r appears in r_B. They enter the crossing density n_B through the length a in (2), which makes n_B proportional to (m/ε_r)^D.

7. Partial polarisation

To identify the lowest state for g = 2, we must also examine the polarisations between the two end points. The energy is even in ζ, so take 0 ≤ ζ ≤ 1. Write s = 1/D, u = 1 + ζ and w = 1 − ζ. Differentiate the sum of (13) and (14), and use u^(2/D) − w^(2/D) = (u^s − w^s)(u^s + w^s):

dε/dζ = ½ (u^s − w^s) [(1 + 2/D) t(0) h(ζ) − (1 + 1/D)|ε_x(0)|],  (19)

where h(ζ) = u^s + w^s.

For 0 < ζ < 1 the factor u^s − w^s is positive. The derivative of h is s[u^(s−1) − w^(s−1)], which is negative because s < 1 and u > w. Thus h falls steadily from 2 at ζ = 0 to 2^s at ζ = 1. The square bracket in (19) can change sign at most once, and then from positive to negative. Any stationary point inside the interval is consequently a maximum, and the lowest state has ζ = 0 or ζ = 1. As r_s passes r_B, its polarisation jumps from 0 to 1.

Inserting t(0) and ε_x(0) shows that the square bracket vanishes where

h(ζ) = 2r_s/r₊,  with r₊ = 2^(1−s) (A/B)(D + 2)/(D + 1).  (20)

Because h lies between 2^s and 2, this equation has an interior solution when r₋ < r_s < r₊, where r₋ = (A/B)(D + 2)/(D + 1). There are three regimes.

For r_s < r₋, the energy rises all the way from ζ = 0 to ζ = 1.

For r₋ < r_s < r₊, both end points are local minima, separated by an energy maximum.

For r_s > r₊, the energy falls all the way from ζ = 0 to ζ = 1, and the unpolarised state is unstable to an arbitrarily small polarisation.

For D = 3 the limits are r₋ = 3.80 and r₊ = 6.03. For D = 2 they are r₋ = π/2 = 1.57 and r₊ = π/√2 = 2.22. In both dimensions the Bloch crossing lies between them, so it takes place while the unpolarised state is still a local minimum.

8. Bands with several valleys

For g > 2, select any two occupied components and vary their populations, holding their sum and all other populations fixed. Since (12) is a sum over components, the pair has the energy of a two-component gas at its combined density. By section 7, an unequal division with both members occupied cannot be a minimum. In the lowest state, all occupied components therefore have equal populations, and (15) covers every candidate.

Completing the square in (15), again with y = p^(−1/D), gives

ε_p/E_H = (A/r_s²) [y − ½ B r_s/A]² − ¼ B²/A.

The lowest state has the p, between 1 and g, whose y is nearest to ½ B r_s/A. As r_s grows, the components thus empty one at a time, at the values r(p, p + 1) given by (16). In a two-dimensional channel with two valleys, and hence four components, the number of occupied components drops from four to three at r_s = 1.27, to two at r_s = 1.51, and to one at r_s = 2.01.

9. Numerical illustration

Take a three-dimensional gas with g = 2 at an assumed r_s = 5.62. With the assumed choices ε_r = 1 and m equal to the free-electron mass, it is a model metal that stands in for caesium. The numbers that follow belong to this model.

Equations (1) and (2) give a = 0.0529 nm, E_H = 27.21 eV and n = 9.08 × 10²¹ cm⁻³. The energies per electron follow from (13) and (14).

Unpolarised state, ζ = 0:
  kinetic energy: 0.9520 eV
  exchange energy: -2.2184 eV
  total: -1.2664 eV

Fully polarised state, ζ = 1:
  kinetic energy: 1.5111 eV
  exchange energy: -2.7950 eV
  total: -1.2838 eV

Polarising the gas costs 0.5592 eV of kinetic energy per electron and gains 0.5766 eV of exchange energy. The net change is Δ = ε(1) − ε(0) = -17.4 meV, so the lowest Hartree–Fock state is ferromagnetic. In terms of density, n lies below the crossing value n_B = 9.95 × 10²¹ cm⁻³.

Since r_s is also below r₊, the unpolarised state remains a local minimum. Equation (20) places the maximum between the two states at ζ = 0.70, where the energy is 9.8 meV per electron above the unpolarised value.

The same solution describes a model doped semiconductor with one valley and with its donors smeared into the background of P4. For an assumed band mass of 0.3 free-electron masses and an assumed ε_r = 12, the units become a = 2.12 nm and E_H = 56.7 meV. The same r_s then corresponds to n = 1.42 × 10¹⁷ cm⁻³, the crossing lies at n_B = 1.55 × 10¹⁷ cm⁻³, and Δ = −0.0363 meV.

By the variational principle, each Hartree–Fock energy is an upper bound on the ground-state energy of the model at the same spin populations. Write that ground-state energy as ε(ζ) + ε_c(ζ), which defines the correlation energy ε_c(ζ) ≤ 0. The difference between the polarised and unpolarised ground-state energies is then Δ + ε_c(1) − ε_c(0). The Hartree–Fock order is reversed if ε_c(1) − ε_c(0) exceeds |Δ|, which is 0.79 % of |ε_x(0)| for both sets of units. The inequality r_s > r_B thus establishes ferromagnetism among the plane-wave determinants, and does not establish it for the ground state of the model or for caesium.